# Infrared cutoff of a PtSi–silicon detector from its hole barrier

## Problem

A platinum silicide film on p-type silicon serves as an infrared detector at 77 K. Light is absorbed in the silicide, and holes that enter the silicon give the photocurrent. At the operating bias the hole barrier, measured from the Fermi level of the metal to the top of the barrier, is $\Phi=0.22$ eV. The acceptor density is $N_A=3\times10^{14}$ cm$^{-3}$, the total band bending is $V=5$ V, and the relative permittivity of silicon is 11.7.

(a) What is the longest vacuum wavelength that the detector can register, if the metal is treated as cold and holes must pass over the barrier?

(b) How does the response behave near this wavelength, and how much do heat and tunnelling blur the limit?

## A tempting solution

A hole outside a metal is attracted by its image charge, and this lowers the barrier. It seems careful to work out the lowering and subtract it from 0.22 eV.

In a uniformly doped depletion layer of width $W$, the field at the metal is $F=eN_AW/\varepsilon_s$, where $\varepsilon_s$ is the permittivity of silicon. The field falls linearly to zero, so $V=FW/2$. Inserting $W=2V/F$ into the first relation gives

$$F^2=\frac{2eN_AV}{\varepsilon_s},\qquad F=0.0215\ \text{MV/cm}.$$

A hole at distance $x$ from the metal has an image charge $-e$ at distance $2x$. The attraction is $e^2/[4\pi\varepsilon_s(2x)^2]$, and integrating it from $x$ to infinity gives the energy $-e^2/(16\pi\varepsilon_sx)$. The field drives holes away from the metal and adds $-eFx$. Relative to the barrier without image force, the hole energy is therefore

$$U(x)=-eFx-\frac{e^2}{16\pi\varepsilon_sx}.$$

Its maximum follows from $U'(x)=-eF+e^2/(16\pi\varepsilon_sx^2)=0$:

$$x_m=\sqrt{\frac{e}{16\pi\varepsilon_sF}}=3.78\ \text{nm}.$$

At this point the two terms of $U$ are equal, so the lowering is

$$\Delta\Phi=2eFx_m=e\sqrt{\frac{eF}{4\pi\varepsilon_s}}.$$

Since 0.0215 MV/cm is $2.15\times10^{-3}$ V/nm, this is $2\times2.15\times10^{-3}\times3.78$ eV, or 16.3 meV. The field was taken as uniform, which is justified because $x_m$ is tiny compared with $W=4.64$ µm. Subtraction leaves $0.2200-0.0163=0.2037$ eV, and the wavelength of a photon with this energy is

$$\lambda=\frac{1.23984\ \text{eV µm}}{0.2037\ \text{eV}}=6.09\ \text{µm}.$$

## Where it fails

The lowering has been calculated correctly, but it has been counted twice. The problem defines $\Phi$ as the height of the barrier top at the operating bias. That top is the maximum of the hole energy with the field and the image force both present, so the 16.3 meV has already been taken off.

The result 6.09 µm answers another question: what is the cutoff if 0.22 eV is the barrier before image-force lowering? A barrier value must therefore come with its definition. Here the two readings differ by about 0.45 µm, more than the thermal and tunnelling shifts found below.

If the barrier was measured at another bias, the correction is the difference between the two lowerings. From $\Delta\Phi\propto F^{1/2}$ and $F\propto V^{1/2}$ follows $\Delta\Phi\propto V^{1/4}$ at fixed doping. The band bending must grow sixteenfold to double the lowering.

## The cutoff

Let $\varepsilon$ be the depth of an electron state below the Fermi level. In a cold metal, states below the Fermi level are full and those above it are empty. A photon of energy $h\nu$ lifts an electron from depth $\varepsilon\ge0$ to a height $\eta\ge0$, so

$$h\nu=\varepsilon+\eta,\qquad \varepsilon=h\nu-\eta\le h\nu.$$

The vacancy left behind is a hole of energy $\varepsilon$, since hole energy is counted downwards. It can pass over the barrier if $\varepsilon\ge\Phi$. Together with $\varepsilon\le h\nu$, this requires

$$h\nu\ge\Phi.$$

The limiting case is an electron lifted from depth $\Phi$ to the Fermi level. With $\nu=c/\lambda$ the condition becomes $hc/\lambda\ge\Phi$, and the longest wavelength is

$$\lambda_c=\frac{hc}{\Phi}=\frac{1.23984\ \text{eV µm}}{0.22\ \text{eV}}=5.64\ \text{µm}.$$

This answers part (a). The energy of the photon is the same in vacuum and in silicon, so the refractive index does not enter.

The band gap of silicon does not set this limit, because the carriers are excited in the metal. With a rough cold gap of 1.17 eV, silicon begins to absorb across its gap at wavelengths below about 1.06 µm. Photons near the cutoff have far too little energy for that.

The sensitivity to the barrier follows by differentiation:

$$\frac{d\lambda_c}{d\Phi}=-\frac{hc}{\Phi^2}=-\frac{\lambda_c}{\Phi}.$$

Raising the barrier by 10 meV shortens the cutoff by about 0.25 µm. If 0.22 eV is a rounded value, the barrier may lie between 0.215 and 0.225 eV, and the cutoff between 5.77 and 5.51 µm. The statement "near 5.6 µm" suits the two digits of the input.

## Response near the cutoff

The threshold says which photons can contribute, not how many holes escape. A simple estimate treats the holes in the metal as free particles with kinetic energy $K_F$ at the Fermi level; $K_F=5$ eV is a rough model value. A hole of energy $\varepsilon$ then has $K=K_F+\varepsilon$. Directions are taken as isotropic, the hole mass as equal on both sides, and scattering before escape is neglected. Every hole that meets the classical condition for crossing is counted as escaping. Quantum reflection, which is left out, can lower the yield considerably, most strongly for holes just above the barrier top.

At a flat interface the motion normal to it must supply the energy for crossing. If $\theta$ is the angle to the normal, the condition is

$$K\cos^2\theta\ge K_b,\qquad K_b=K_F+\Phi=5.22\ \text{eV}.$$

The allowed directions have $\cos\theta$ between $\sqrt{K_b/K}$ and 1. Their share of the full solid angle is

$$P=\frac{1}{4\pi}\,2\pi\left(1-\sqrt{\frac{K_b}{K}}\right)=\frac12\left(1-\sqrt{\frac{K_b}{K}}\right).$$

Write $K=K_b(1+a)$ with $a=(\varepsilon-\Phi)/K_b$. For photons of 3 µm or longer, $a$ stays below 0.04, so $(1+a)^{-1/2}\approx1-a/2$ and

$$P\approx\frac a4=\frac{\varepsilon-\Phi}{4K_b}.$$

If all allowed transitions are equally likely, $\varepsilon$ is spread uniformly from 0 to $h\nu$. The number of escaping holes per absorbed photon is then

$$Y=\frac1{h\nu}\int_\Phi^{h\nu}\frac{\varepsilon-\Phi}{4K_b}\,d\varepsilon=\frac{(h\nu-\Phi)^2}{8K_b\,h\nu}.$$

One power of $h\nu-\Phi$ comes from the growing range of useful hole energies, the other from the widening escape cone. At 4 µm the photon energy is 0.310 eV, and

$$Y\approx\frac{(0.090)^2}{8\times5.22\times0.310}\approx6.3\times10^{-4}.$$

As a test, four million holes were given random directions and random energies between $\Phi$ and $h\nu$. Counting those that meet the escape condition, and allowing for the holes below $\Phi$, gives $6.3\times10^{-4}$ with a statistical scatter of about 1%. Integrating the full expression for $P$ gives $6.2\times10^{-4}$, slightly below the small-$a$ estimate.

In this classical estimate, the cold yield relative to 3 µm is 0.29 at 4 µm, 0.035 at 5 µm and 0.0014 at 5.5 µm (0.0015 with the full expression for $P$). The cutoff is thus the end of the response, not a wavelength at which the detector works well. The value of $K_F$ affects the size of the yield but not the cutoff.

## Reading the barrier from the response

Multiplying the yield by $h\nu$ and taking the root gives

$$\sqrt{Y\,h\nu}=\frac{h\nu-\Phi}{\sqrt{8K_b}}.$$

Plotted against $h\nu$, this is a straight line that reaches zero at $\Phi$; it is called a Fowler plot. A line was fitted to 15 model yields between 3 and 5 µm, calculated with the full expression for $P$. The cold intercept is 0.2195 eV, close to the 0.22 eV put in. With thermal occupation at 77 K it is 0.2175 eV, which would be read as a cutoff of 5.70 µm. In this classical model, a cold-metal line fitted to a warm detector over this range thus gives a slightly low barrier. In a real detector, quantum reflection that weakens with rising hole energy can shift the intercept the other way, so the direction of the total error is not fixed by heat alone.

A barrier obtained in this way at the operating bias already contains the image-force lowering. Subtracting the lowering from it would repeat the fault above.

## Heat

At temperature $T$, some states above the Fermi level are full and some below it are empty. A transition needs a full initial state and an empty final one, which gives the weight

$$w(\varepsilon)=\frac{1}{1+e^{-\varepsilon/kT}}\;\frac{1}{1+e^{(\varepsilon-h\nu)/kT}}.$$

For escaping holes $\varepsilon\ge\Phi$, and $\Phi/kT\approx33$ because $kT=6.64$ meV. The first factor is then practically 1. The total weight of all transitions remains practically $h\nu$, since both steps of $w$ are smeared symmetrically and lie many $kT$ apart. The yield becomes

$$Y=\frac{I}{4K_bh\nu},\qquad I=\int_\Phi^\infty\frac{\varepsilon-\Phi}{1+e^{(\varepsilon-h\nu)/kT}}\,d\varepsilon.$$

In the cold limit $I=(h\nu-\Phi)^2/2$, as before.

**At the cutoff**, $h\nu=\Phi$. Put $u=(\varepsilon-\Phi)/kT$ and expand $1/(1+e^u)=e^{-u}-e^{-2u}+e^{-3u}-\dots$. Since $\int_0^\infty u\,e^{-nu}du=1/n^2$,

$$I=(kT)^2\left(1-\frac1{2^2}+\frac1{3^2}-\dots\right)=\frac{\pi^2}{12}(kT)^2.$$

The series is the sum of all $1/n^2$, which is $\pi^2/6$, minus twice its even terms, which is $\pi^2/12$. The classical yield at the cutoff is $7.9\times10^{-6}$, about a tenth of the cold yield at 5 µm. It is small but not zero.

**Above threshold**, let $s=(h\nu-\Phi)/kT$ and measure energy from $h\nu$ by $v=(\varepsilon-h\nu)/kT$. Then

$$\frac{I}{(kT)^2}=\int_{-s}^{\infty}\frac{s+v}{1+e^v}\,dv.$$

For negative $v$, set $v=-q$ and use $1/(1+e^{-q})=1-1/(1+e^q)$. This gives

$$\frac{I}{(kT)^2}=\int_0^s(s-q)\,dq-\int_0^s\frac{s-q}{1+e^q}\,dq+\int_0^\infty\frac{s+v}{1+e^v}\,dv.$$

The first integral is $s^2/2$. When $s$ is several units, the upper limit of the second can be moved to infinity with an error of order $e^{-s}$. The terms proportional to $s$ then cancel, and the two remaining integrals give $\pi^2/12$ each:

$$I\approx\frac{(h\nu-\Phi)^2}{2}+\frac{\pi^2}{6}(kT)^2.$$

At 5 µm, $s\approx4.2$, and heat raises the classical yield by the factor $1+\pi^2/(3s^2)\approx1.19$. Numerical integration with both occupation factors and the full escape cone gives 1.18. The relative gain is larger near threshold, which lifts the low-energy end of the Fowler plot and moves the fitted intercept down.

**Below threshold**, when $\Phi-h\nu$ is several $kT$, the denominator is nearly a pure exponential. With $u=(\varepsilon-\Phi)/kT$ again,

$$I\approx(kT)^2e^{-(\Phi-h\nu)/kT}\int_0^\infty u\,e^{-u}du=(kT)^2e^{-(\Phi-h\nu)/kT}.$$

The response beyond the cutoff therefore dies out exponentially on the energy scale $kT$. Near the cutoff, one $kT$ corresponds to about 0.18 µm; at 6.09 µm the classical yield is still about a tenth of its value at the cutoff.

## Tunnelling

A hole slightly below the barrier top can tunnel. Near $x_m$ the barrier is a parabola, $U\approx U(x_m)-\tfrac12\kappa y^2$ with $y=x-x_m$. Since $e^2/(16\pi\varepsilon_s)=eFx_m^2$, the curvature is

$$\kappa=-U''(x_m)=\frac{2eFx_m^2}{x_m^3}=\frac{2eF}{x_m}.$$

For a hole of mass $m$ at energy $\delta$ below the top, the turning points are $\pm y_0$ with $y_0=\sqrt{2\delta/\kappa}$. The WKB exponent is

$$S=\frac2\hbar\int_{-y_0}^{y_0}\sqrt{2m\left(\delta-\tfrac12\kappa y^2\right)}\,dy=\frac2\hbar\sqrt{2m\delta}\;\frac{\pi y_0}{2}=\frac{2\pi\delta}{\hbar}\sqrt{\frac m\kappa},$$

because $\int_{-y_0}^{y_0}\sqrt{1-y^2/y_0^2}\,dy=\pi y_0/2$. Tunnelling becomes weak once $S$ exceeds about 1, which marks the depth

$$\delta=\frac{\hbar}{2\pi}\sqrt{\frac\kappa m}.$$

With a rough light-hole mass of 0.16 electron masses, $\delta=3.7$ meV; numerical WKB on the full barrier profile gives 3.6 meV. A photon with energy $\Phi-\delta$ has a wavelength of about 5.73 µm. The light hole gives the largest depth; a rough heavy-hole mass of 0.49 electron masses gives only 2.1 meV. This is a scale for the blurring, not a new sharp cutoff, since WKB is only a rough guide so close to the top.

## Why the detector is cooled

Holes also cross the barrier without light. Take $\Phi\gg kT$ and a hole mass $m_R$ in silicon, and assume that every hole with enough energy crosses, without quantum reflection or tunnelling. The current density carried by holes moving away from the metal is

$$J=\frac{2e}{h^3}e^{-\Phi/kT}\int_0^\infty\frac{p_x}{m_R}e^{-p_x^2/2m_RkT}dp_x\int\!\!\int e^{-(p_y^2+p_z^2)/2m_RkT}dp_y\,dp_z.$$

The first integral is $kT$ and the second is $2\pi m_RkT$, so

$$J=A^*T^2e^{-\Phi/kT},\qquad A^*=\frac{4\pi em_Rk^2}{h^3}.$$

For $m_R=0.27$ electron masses, $A^*=32.4$ A/(cm$^2$K$^2$). This mass is a rough effective value, close to the reduced constant commonly used for p-type silicon, which already allows for reflection and scattering. Adding rough light- and heavy-hole masses, about 0.65 in total, would make $A^*$ and the currents below about 2.4 times larger. With the barrier held at 0.22 eV, this formula gives about $8\times10^{-10}$ A/cm$^2$ at 77 K and about 590 A/cm$^2$ at 300 K. The second value is only the limit set by emission. At a drift velocity of $10^7$ cm/s, roughly the saturated value, it would need about $3.7\times10^{14}$ holes per cm$^3$, more than the acceptor density. Space charge and the resistance of the silicon would therefore keep the actual current lower. Cooling does not create the 5.64 µm threshold, but it suppresses the current that would hide the signal.

## The model and a real detector

PtSi detectors on p-type silicon are used, cooled to around 77 K, in the 3 to 5 µm band, and a barrier near 0.2 eV is typical of them. The doping and bias here are rough but reasonable values. The plane-contact field is about 7% of a rough breakdown field of 0.3 MV/cm; field crowding at a contact edge is not included. Real silicide films are thin, and holes reflected inside them get further chances to escape. This can raise the yield above the estimate made here, which allows each hole only one attempt, but it leaves the energy threshold in place. The sharp cutoff also assumes a single uniform barrier: a patch 5 meV lower has its own threshold at 5.77 µm. The numerical output below lists the values used.

## Calculated quantities

```
Barrier Phi: 0.22 eV
Product h*c: 1.23984 eV um
Cutoff wavelength: 5.636 um
Photon energy at 5.6 um: 0.2214 eV
Cutoff for Phi = 0.215 eV: 5.77 um
Cutoff for Phi = 0.225 eV: 5.51 um
Cutoff change per +10 meV (linear): -0.256 um
Silicon gap (rough): 1.17 eV
Wavelength of silicon gap: 1.06 um
Fermi kinetic energy K_F (rough): 5.0 eV
K_b = K_F + Phi: 5.22 eV
At 3.0 um: photon 0.4133 eV, cold yield formula 2.16e-03, relative to 3 um 1.0000
At 4.0 um: photon 0.3100 eV, cold yield formula 6.25e-04, relative to 3 um 0.2888
At 5.0 um: photon 0.2480 eV, cold yield formula 7.55e-05, relative to 3 um 0.0349
At 5.5 um: photon 0.2254 eV, cold yield formula 3.13e-06, relative to 3 um 0.0014
Random-direction yield at 4 um: 6.27e-04
Fowler intercept, cold: 0.2195 eV
Fowler intercept, 77 K: 0.2175 eV
Cutoff from 77 K intercept: 5.70 um
Temperature: 77 K
Thermal energy kT: 6.64 meV
Yield at cutoff, 77 K, numerical: 7.87e-06
Yield at cutoff, 77 K, formula: 7.88e-06
Yield at 5 um, 77 K, numerical: 8.91e-05
Ratio of 77 K to cold yield at 5 um: 1.183
Acceptor density (rough): 3.0e+14 cm^-3
Total band bending: 5.0 V
Relative permittivity: 11.7
Depletion width: 4.64 um
Interface field: 0.0215 MV/cm
Field / rough breakdown field of 0.3 MV/cm: 0.072
Image-force lowering, formula: 16.28 meV
Image-force lowering, numerical: 16.28 meV
Distance of barrier top from metal: 3.78 nm
Cutoff if 0.22 eV is before lowering: 6.09 um
Light-hole mass (rough): 0.16 electron masses
Tunnelling depth, formula: 3.71 meV
Tunnelling depth, numerical WKB: 3.56 meV
Wavelength at Phi minus tunnelling depth: 5.73 um
Richardson mass (rough): 0.27 electron masses
Richardson constant: 32.4 A/(cm^2 K^2)
Dark current at 77 K: 7.67e-10 A/cm^2
Dark current at 300 K: 5.88e+02 A/cm^2
```
